# Capacitance transients of a diode with abundant uniform traps: a program that tests the result

```python
"""
Capacitance transient of a one-sided n-type diode with abundant uniform traps.
Result under test, at constant bias and with every trap full at t = 0:
    C(t)^2 = Cinf^2 - (Cinf^2 - C0^2) exp(-e t),
whereas C has the time-dependent semilog slope e (Cinf + C) / (2 C).
e: emission rate of one trap;  C0, Cinf: capacitance at t = 0 and at late time
N_inf: net positive density when all traps are empty;  N_T: trap density
n0 = N_inf - N_T: density when all traps are full (free electrons outside)
lam: width of the transition layer, inside the edge, where traps stay full
Program variables are in SI units; printed values use engineering units.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded

q, k_B, h, hbar, m_e = const.e, const.k, const.h, const.hbar, const.m_e

# Rough typical values: platinum acceptor in a silicon power-diode layer
T = 110.0
eps = 11.7 * const.epsilon_0
N_D, N_T = 1.0e20, 0.5e20
depth_eV, sigma = 0.23, 5e-19
V_R, V_bi, area = 40.0, 0.70, 25e-6
m_long, m_trans = 0.92, 0.19
gap_eV, platinum_donor_depth_eV, phosphorus_eV = 1.16, 0.84, 0.045
R_series, f_test, breakdown_field = 20.0, 1e6, 2e7

Vt = k_B * T / q
V = V_R + V_bi - Vt
n0 = N_D - N_T
m_dos = (m_long * m_trans**2) ** (1 / 3) * m_e
m_cond = 3 / (1 / m_long + 2 / m_trans) * m_e
N_c = 6 * 2 * (2 * np.pi * m_dos * k_B * T / h**2) ** 1.5
v_th = np.sqrt(3 * k_B * T / m_cond)
rate = sigma * v_th * N_c * np.exp(-depth_eV / Vt)

# Spatial cells and time steps
edges = np.linspace(0, 45e-6, 3001)
dx = edges[1] - edges[0]
centres = 0.5 * (edges[1:] + edges[:-1])
time = np.linspace(0, 12, 1201) / rate
dt = time[1]
decay = np.exp(-rate * time)


def emission_front(occupied, N_inf, traps, voltage, lam):
    """Inner border of the full-trap layer, from (q/eps) int x N dx = V."""
    density = N_inf - traps * occupied
    moment = np.concatenate(([0.0], np.cumsum(density * centres * dx)))
    full = N_inf - traps
    moment = moment + full * ((edges + lam) ** 2 - edges**2) / 2
    return np.sqrt(np.interp(eps * voltage / q, moment, edges**2))


def simulate(N_inf, traps, lam=0.0, unfilled=0.0, field_c=None):
    """Step the local trap occupation; return C(t) and its final value."""
    occupied = np.where(centres < unfilled, 0.0, 1.0)
    cap = np.empty_like(time)
    for i in range(len(time)):
        front = emission_front(occupied, N_inf, traps, V, lam)
        cap[i] = eps * area / (front + lam)
        occupied[edges[:-1] > front] = 1.0       # refilling taken as instant
        local_rate = rate
        if field_c is not None:
            density = N_inf - traps * occupied
            charge = np.concatenate(([0.0], np.cumsum(density * dx)))
            outer = np.interp(front, edges, charge) + (N_inf - traps) * lam
            field = q / eps * (outer - np.interp(centres, edges, charge))
            field = np.maximum(field, 0.0)
            local_rate = rate * np.exp((field / field_c) ** 2)
        half = 0.5 * local_rate * dt
        occupied = occupied * (1 - half) / (1 + half)
    front = emission_front(np.zeros_like(centres), N_inf, traps, V, lam)
    return cap, eps * area / (front + lam)


def departure(cap, cap_inf, power):
    """Largest distance of the normalised transient of C^power from exp(-e t)."""
    y = (cap_inf**power - cap**power) / (cap_inf**power - cap[0] ** power)
    return np.max(np.abs(y - decay))


# Ideal model: local kinetics and Poisson equation against the derived laws
half_times = []
for N_inf, traps in ((N_D, N_T), (2.5e20, 1.5e20)):  # acceptor-, donor-like
    cap, cap_inf = simulate(N_inf, traps)
    law = q * eps * area**2 * (N_inf - traps * decay) / (2 * V)
    assert np.max(np.abs(cap**2 / law - 1)) < 2e-5   # time-step error
    assert departure(cap, cap_inf, 2) < 2e-5
    assert departure(cap, cap_inf, 1) > 0.03
    slope = np.gradient(-np.log(cap_inf - cap), time)
    expected = rate * (cap_inf + cap) / (2 * cap)
    early = slice(1, 500)
    assert np.max(np.abs(slope[early] / expected[early] - 1)) < 2e-4
    c = cap[0] / cap_inf
    half_time = np.interp((cap[0] + cap_inf) / 2, cap, time)
    assert abs(half_time * rate / np.log(4 * (1 + c) / (3 + c)) - 1) < 2e-4
    assert abs((1 - c**2) * N_inf / traps - 1) < 1e-6
    half_times.append(half_time)
    if N_inf == N_D:
        C, C_inf, C_slope = cap, cap_inf, slope
dilute, dilute_inf = simulate(N_D, 0.01 * N_D)
dilute_departure = departure(dilute, dilute_inf, 1)
assert dilute_departure < 1e-3

# Transition layer: traps stay full where n exceeds N_c exp(-depth/kT)
phi = depth_eV - Vt * np.log(N_c / n0)
lam = np.sqrt(2 * eps * phi / (q * n0))


def surface_field(fixed, x, surface_potential, guess):
    """Poisson-Boltzmann solution with frozen traps; field up to a constant."""
    step = x[1] - x[0]
    psi = guess.copy()
    psi[0], psi[-1] = surface_potential, 0.0
    for _ in range(200):
        free = n0 * np.exp(-psi[1:-1] / Vt)
        residual = -(psi[2:] - 2 * psi[1:-1] + psi[:-2]) / step**2
        residual += q / eps * (fixed[1:-1] - free)
        bands = np.full((3, len(x) - 2), -1 / step**2)
        bands[1] = 2 / step**2 + q * free / (eps * Vt)
        change = solve_banded((1, 1), bands, -residual)
        psi[1:-1] += change
        if np.max(np.abs(change)) < 1e-7:
            return (psi[0] - psi[1]) / step
    raise AssertionError("Poisson-Boltzmann iteration did not converge")


x = np.linspace(0, 45e-6, 2501)
step = x[1] - x[0]
worst_hf = 0.0
for filled in (1.0, 0.5, 0.1):
    front = emission_front(np.full_like(centres, filled), N_D, N_T, V, lam)
    W = front + lam
    inside = np.clip((front - x) / step + 0.5, 0, 1)
    fixed = n0 + N_T * (1 - filled) * inside
    guess = q * n0 / (2 * eps) * np.maximum(W - x, 0) ** 2
    guess += (q * N_T * (1 - filled) / (2 * eps)
              * np.maximum(front - x, 0) ** 2)
    dV = 0.02
    upper = surface_field(fixed, x, V + Vt + dV, guess)
    lower = surface_field(fixed, x, V + Vt - dV, guess)
    C_fast = eps * area * (upper - lower) / (2 * dV)
    worst_hf = max(worst_hf, abs(C_fast * W / (eps * area) - 1))
assert worst_hf < 3e-3   # grid and exponential electron tail

# Effects left out of the ideal model, as simple estimates.
# Refilling behind the moving edge is taken as instant. Capture at the inner
# border is in fact only as fast as emission; this delay raises the departure
# of C^2 with the transition layer to about 0.020, and with all three effects
# to about 0.034 for C^2 and 0.070 for C.
# The field law keeps only the exponent of the tunnelling enhancement. The
# tunnelling integral gives a factor of about 1.7 to 4.2 at the peak field,
# depending on mass and direction, and so larger departures.
unfilled = emission_front(np.zeros_like(centres), N_D, N_T, V_bi - Vt, lam)
tunnel_time = hbar / (2 * k_B * T)
field_c = np.sqrt(3 * m_trans * m_e * hbar / (q**2 * tunnel_time**3))
W0, W_inf = eps * area / C[0], eps * area / C_inf
peak_field = 2 * V / W_inf
with_layer = simulate(N_D, N_T, lam=lam)
with_unfilled = simulate(N_D, N_T, unfilled=unfilled)
with_field = simulate(N_D, N_T, field_c=field_c)
with_all = simulate(N_D, N_T, lam, unfilled, field_c)
c = C[0] / C_inf
c_all = with_all[0][0] / with_all[1]
frozen = 1 / (1 + N_c / (2 * n0) * np.exp(-phosphorus_eV / Vt))
hole_log = -(gap_eV - 2 * depth_eV) / Vt / np.log(10)
second_log = -(platinum_donor_depth_eV - depth_eV) / Vt / np.log(10)

print(f"Temperature {T:.0f} K, kT/q {Vt*1e3:.3f} mV")
print(f"N_D {N_D*1e-6:.2e}, N_T {N_T*1e-6:.2e} cm^-3")
print(f"Trap depth {depth_eV:.2f} eV, cross-section {sigma*1e4:.1e} cm^2")
print(f"V_R {V_R:.1f} V, V_bi {V_bi:.2f} V, V {V:.3f} V")
print(f"Area {area*1e6:.0f} mm^2, relative permittivity {eps/const.epsilon_0:.1f}")
print(f"N_c {N_c*1e-6:.3e} cm^-3, thermal speed {v_th*100:.3e} cm/s")
print(f"Emission rate e {rate:.3f} s^-1, 1/e {1e3/rate:.2f} ms")
print(f"Width at start {W0*1e6:.2f} um, at end {W_inf*1e6:.2f} um")
print(f"C0 {C[0]*1e12:.2f} pF, Cinf {C_inf*1e12:.2f} pF, ratio {c:.4f}")
print("e*t | C (pF) | C^2 (pF^2) | semilog slope of C / e")
for i in (1, 50, 100, 200, 400):
    print(f"{rate*time[i]:.2f} | {C[i]*1e12:.2f} | {C[i]**2*1e24:.1f}"
          f" | {C_slope[i]/rate:.4f}")
print(f"Slope/e at t=0 from formula: {(1+1/c)/2:.4f}")
print(f"Half-time of C {half_times[0]*1e3:.2f} ms")
print(f"Half-time of C^2, ln2/e {np.log(2)/rate*1e3:.2f} ms")
print(f"Rate from half-time of C / e: {np.log(2)/(half_times[0]*rate):.4f}")
print(f"N_T/N_D from squares {1-c**2:.4f}, small-signal {2*(1-c):.4f}")
print("Largest departure of normalised transient from exp(-e t):")
print(f"  ideal C^2: {departure(C, C_inf, 2):.1e}")
print(f"  ideal C: {departure(C, C_inf, 1):.4f}")
print(f"  ideal C for N_T/N_D = 0.01: {dilute_departure:.5f}")
print(f"  C^2 with transition layer, instant refilling: {departure(*with_layer, 2):.4f}")
print(f"  C^2 with unfilled traps: {departure(*with_unfilled, 2):.4f}")
print(f"  C^2 with field-aided emission, exponent only: {departure(*with_field, 2):.4f}")
print(f"  C^2 with all three, same simplifications: {departure(*with_all, 2):.4f}")
print(f"  C with all three, same simplifications: {departure(*with_all, 1):.4f}")
print(f"N_T/N_D from squares with all three: {1-c_all**2:.4f}")
print(f"Transition layer {lam*1e6:.2f} um, share of W0 {lam/W0:.4f}")
print(f"Depth left unfilled by zero-bias pulse {unfilled*1e6:.2f} um")
print(f"Fast C against eps*A/W, worst relative gap {worst_hf:.1e}")
print(f"Peak field {peak_field*1e-8:.4f} MV/cm")
print(f"Rough breakdown field {breakdown_field*1e-8:.2f} MV/cm")
print(f"Emission factor at peak field, exponent only {np.exp((peak_field/field_c)**2):.3f}")
print(f"Series resistance {R_series:.0f} ohm, test frequency {f_test/1e6:.0f} MHz")
print(f"(omega R Cinf)^2 {(2*np.pi*f_test*R_series*C_inf)**2:.1e}")
print(f"Neutral share of phosphorus outside layer {frozen:.4f}")
print(f"Hole emission / e, Boltzmann factor: 10^{hole_log:.0f}")
print(f"Second electron emission / e: 10^{second_log:.0f}")
print(f"Capture time at n0 {1e6/(sigma*v_th*n0):.3f} us")
print(f"Debye length / W0 {np.sqrt(eps*Vt/(q*n0))/W0:.4f}")
print(f"W0 / contact radius {W0/np.sqrt(area/np.pi):.4f}")
print("PASS")
```

It prints:

```
Temperature 110 K, kT/q 9.479 mV
N_D 1.00e+14, N_T 5.00e+13 cm^-3
Trap depth 0.23 eV, cross-section 5.0e-15 cm^2
V_R 40.0 V, V_bi 0.70 V, V 40.691 V
Area 25 mm^2, relative permittivity 11.7
N_c 6.092e+18 cm^-3, thermal speed 1.391e+07 cm/s
Emission rate e 12.289 s^-1, 1/e 81.38 ms
Width at start 32.44 um, at end 22.94 um
C0 79.83 pF, Cinf 112.90 pF, ratio 0.7071
e*t | C (pF) | C^2 (pF^2) | semilog slope of C / e
0.01 | 80.23 | 6436.8 | 1.2036
0.50 | 94.24 | 8881.2 | 1.0990
1.00 | 101.99 | 10402.2 | 1.0535
2.00 | 109.02 | 11884.3 | 1.0178
4.00 | 112.38 | 12630.1 | 1.0023
Slope/e at t=0 from formula: 1.2071
Half-time of C 49.71 ms
Half-time of C^2, ln2/e 56.41 ms
Rate from half-time of C / e: 1.1347
N_T/N_D from squares 0.5000, small-signal 0.5858
Largest departure of normalised transient from exp(-e t):
  ideal C^2: 3.1e-06
  ideal C: 0.0429
  ideal C for N_T/N_D = 0.01: 0.00063
  C^2 with transition layer, instant refilling: 0.0097
  C^2 with unfilled traps: 0.0009
  C^2 with field-aided emission, exponent only: 0.0125
  C^2 with all three, same simplifications: 0.0226
  C with all three, same simplifications: 0.0597
N_T/N_D from squares with all three: 0.4598
Transition layer 1.75 um, share of W0 0.0541
Depth left unfilled by zero-bias pulse 1.98 um
Fast C against eps*A/W, worst relative gap 5.2e-08
Peak field 0.0355 MV/cm
Rough breakdown field 0.20 MV/cm
Emission factor at peak field, exponent only 1.280
Series resistance 20 ohm, test frequency 1 MHz
(omega R Cinf)^2 2.0e-04
Neutral share of phosphorus outside layer 0.0019
Hole emission / e, Boltzmann factor: 10^-32
Second electron emission / e: 10^-28
Capture time at n0 0.287 us
Debye length / W0 0.0108
W0 / contact radius 0.0115
PASS
```
